**Charging peaks of an amphoteric dangling bond**

The program tests the statement that the response dn/dμ has two maxima if U > 2kT ln 2 and one maximum otherwise. Here n is the mean number of electrons on the bond, μ the Fermi level, U the effective correlation energy and kT the thermal energy. The program sums over the microstates, differentiates n by a complex step and counts the maxima for values of U on both sides of the threshold. It also asserts the closed forms for the peak positions, the heights and the valley, the limiting laws, the equivalence to two Fermi functions for positive U, and the thresholds for one, two and four neutral states. For a rough Si/SiO₂ example with U = 0.55 eV at 300 K, the output shows peaks at 0.252 and 0.838 eV above the valence band edge. The threshold for identical defects is 35.8 meV. A Gaussian spread of 0.08 eV in the level energy, at fixed U, raises it to 146 meV.

## Numerical check

```python
"""
Result under test: the response dn/dmu of an amphoteric dangling bond has two
maxima if U > 2 kT ln 2 and one maximum otherwise.
Symbols: mu = Fermi level, e = energy of the first electron, U = effective
correlation energy, kT = thermal energy, n = mean electron number,
g = number of neutral states (2 for a spin one-half),
a = (g/2) exp(U/2kT), y = (mu - e - U/2)/kT.
Charge states: D+ has 0 electrons, D0 has 1, D- has 2.
The numerical side sums over microstates and differentiates n by a complex step.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar


def microstates(e, U, g=2):
    """List of (electron number, energy), one entry per microstate."""
    return [(0, 0.0)] + [(1, e)] * g + [(2, 2 * e + U)]


def moments(mu, e, U, kT, g=2):
    """Mean electron number and mean squared electron number."""
    total = first = second = 0.0
    for number, energy in microstates(e, U, g):
        weight = np.exp((number * mu - energy) / kT)
        total = total + weight
        first = first + number * weight
        second = second + number**2 * weight
    return first / total, second / total


def response(mu, e, U, kT, g=2):
    """dn/dmu by a complex step, free of subtraction error."""
    step = 1e-20
    return np.imag(moments(mu + 1j * step, e, U, kT, g)[0]) / step


def populations(mu, e, U, kT):
    """Probabilities of D+, D0 and D-."""
    weights = np.zeros(3)
    for number, energy in microstates(e, U):
        weights[number] += np.exp((number * mu - energy) / kT)
    return weights / weights.sum()


def count_maxima(values):
    inner = values[1:-1]
    return int(np.sum((inner > values[:-2]) & (inner > values[2:])))


def upper_peak(e, U, kT):
    """Fermi level of the upper maximum, by direct search (two-peak case)."""
    centre = e + U / 2
    found = minimize_scalar(lambda mu: -response(mu, e, U, kT),
                            bounds=(centre, centre + U / 2 + 3 * kT),
                            method="bounded", options={"xatol": 1e-11})
    return found.x


# ---------- Tests in reduced units: kT = 1, e = 0 ----------
y_grid = np.linspace(-12, 12, 4801)
u_critical = 2 * np.log(2)

# Closed forms for n and its derivative, and the fluctuation relation.
for u in (-4.0, 0.0, 1.0, 3.0, 9.0):
    a = np.exp(u / 2)
    c = np.cosh(y_grid)
    mean, square = moments(y_grid + u / 2, 0.0, u, 1.0)
    slope = response(y_grid + u / 2, 0.0, u, 1.0)
    assert np.allclose(mean, 1 + np.sinh(y_grid) / (c + a), atol=1e-11)
    assert np.allclose(slope, (1 + a * c) / (a + c)**2, atol=1e-11)
    assert np.allclose(slope, square - mean**2, atol=1e-11)

# Number of maxima for |y| up to 12, on both sides of the threshold.
scan = list(np.linspace(-10, 12, 45)) + [u_critical - 0.01, u_critical + 0.01]
for u in scan:
    peaks = count_maxima(response(y_grid + u / 2, 0.0, u, 1.0))
    assert peaks == (2 if u > u_critical else 1), (u, peaks)


def centre_rise(u, g):
    """Positive if the centre is a minimum, negative if it is a maximum."""
    return (response(u / 2 + 1e-3, 0.0, u, 1.0, g)
            - response(u / 2, 0.0, u, 1.0, g))


# Threshold from the microstates, for several neutral degeneracies.
thresholds = {g: brentq(centre_rise, -2, 5, args=(g,), xtol=1e-12)
              for g in (1, 2, 4)}
for g, value in thresholds.items():
    assert abs(value - 2 * np.log(4 / g)) < 2e-6

# Positions, heights and valley-to-peak ratio above the threshold.
for u in (1.5, 2.0, 4.0, 10.0):
    a = np.exp(u / 2)
    position = upper_peak(0.0, u, 1.0)
    height = response(position, 0.0, u, 1.0)
    valley = response(u / 2, 0.0, u, 1.0)
    assert abs(position - u / 2 - np.arccosh(a - 2 / a)) < 1e-5
    assert abs(height - a**2 / (4 * (a**2 - 1))) < 1e-10
    assert abs(valley - 1 / (1 + a)) < 1e-12
    assert abs(valley / height - 4 * (a - 1) / a**2) < 1e-9


def valley_ratio(u):
    return (response(u / 2, 0.0, u, 1.0)
            / response(upper_peak(0.0, u, 1.0), 0.0, u, 1.0))


u_half = brentq(lambda u: valley_ratio(u) - 0.5, 2, 8)
assert abs(u_half - 2 * np.log(4 + 2 * np.sqrt(2))) < 1e-6

# Limits: quartic top, square-root opening, large-U separation.
drop = 1 / 3 - response(u_critical / 2 + 0.1, 0.0, u_critical, 1.0)
assert abs(drop / (0.1**4 / 108) - 1) < 0.03
u_near = u_critical + 0.01
offset = upper_peak(0.0, u_near, 1.0) - u_near / 2
assert abs(offset / np.sqrt(0.03) - 1) < 5e-3
separation_6 = 2 * (upper_peak(0.0, 6.0, 1.0) - 3.0)
assert abs(separation_6 - (6 + u_critical - 4.5 * np.exp(-6))) < 1e-4

# Two independent Fermi functions for U > 0; complex roots for U < 0.
for u in (0.5, 2.0, 8.0):
    level = np.arccosh(np.exp(u / 2))
    pair = (1 / (1 + np.exp(-(y_grid - level)))
            + 1 / (1 + np.exp(-(y_grid + level))))
    assert np.allclose(moments(y_grid + u / 2, 0.0, u, 1.0)[0], pair, atol=1e-11)
assert np.all(np.abs(np.imag(np.roots([np.exp(1.0), 2, 1]))) > 0.1)
assert np.all(np.abs(np.imag(np.roots([np.exp(-1.0), 2, 1]))) < 1e-12)

# ---------- Worked example: rough Si/SiO2 dangling-bond values ----------
k_eV = const.k / const.e
temperature = 300.0
kT = k_eV * temperature
e_level, U_bond, gap = 0.27, 0.55, 1.12       # eV
density = 1e12                                # cm^-2
centre = e_level + U_bond / 2
high = upper_peak(e_level, U_bond, kT)
low = 2 * centre - high
mu_grid = np.linspace(centre - 0.5, centre + 0.5, 2001)
curve = response(mu_grid, e_level, U_bond, kT)
assert count_maxima(curve) == 2
assert abs(mu_grid[np.argmax(curve[:1000])] - low) < 1e-3
peak_height = response(high, e_level, U_bond, kT)
valley_height = response(centre, e_level, U_bond, kT)
U_threshold = kT * thresholds[2]
T_merge = U_bond / (k_eV * thresholds[2])
for factor, expected in ((0.98, 2), (1.02, 1)):
    hot = response(centre + y_grid * k_eV * T_merge * factor,
                   e_level, U_bond, k_eV * T_merge * factor)
    assert count_maxima(hot) == expected

# ---------- Neglected effects ----------
sigma = 0.08                                  # eV, spread of e at fixed U
shifts = np.linspace(-7 * sigma, 7 * sigma, 801)
gauss = np.exp(-shifts**2 / (2 * sigma**2))
gauss /= gauss.sum()


def broadened(mu, U):
    """Response averaged over a Gaussian spread of e, measured from e."""
    mu = np.atleast_1d(mu)
    return response(mu[:, None] - shifts[None, :], 0.0, U, kT) @ gauss


def broadened_curvature(U):
    """Second derivative at the centre, times sigma squared."""
    return np.sum(gauss * (shifts**2 / sigma**2 - 1)
                  * response(U / 2 + shifts, 0.0, U, kT))


U_disorder = brentq(broadened_curvature, 0.01, 0.4)
window = np.linspace(-0.4, 0.4, 321)
for factor, expected in ((0.9, 1), (1.1, 2)):
    U = factor * U_disorder
    assert count_maxima(broadened(U / 2 + window, U)) == expected
broad_curve = broadened(U_bond / 2 + window, U_bond)
assert count_maxima(broad_curve) == 2
broad_peak = broad_curve.max()
broad_valley = broadened(U_bond / 2, U_bond)[0]

spacing = 1 / np.sqrt(density * 1e4)          # m
eps_si, eps_ox = 11.7, 3.9
coulomb = const.e / (4 * np.pi * const.epsilon_0
                     * 0.5 * (eps_si + eps_ox) * spacing)


def mode_free_energy(quantum):
    return quantum / 2 + kT * np.log(1 - np.exp(-quantum / kT))


quantum_soft, quantum_stiff = 0.030, 0.033    # eV, three modes stiffen in D-
vibration = 3 * (mode_free_energy(quantum_stiff) - mode_free_energy(quantum_soft))

capture, velocity, band_states = 1e-15, 1e7, 2.8e19   # cm^2, cm/s, cm^-3
depth = max(e_level, gap - e_level - U_bond)
emission_time = np.exp(depth / kT) / (capture * velocity * band_states)

# ---------- Output ----------
print("REDUCED RESULTS")
for g, value in thresholds.items():
    print(f"threshold U/kT, {g} neutral state(s): {value:.4f}")
print(f"U/kT where valley is half of peak: {u_half:.4f}")
print(f"kT dn/dmu at centre, at threshold: "
      f"{response(u_critical / 2, 0.0, u_critical, 1.0):.4f}")
print("EXAMPLE INPUTS")
print(f"T = {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"e = {e_level:.2f} eV, U = {U_bond:.2f} eV, gap = {gap:.2f} eV")
print(f"defect density = {density:.1e} cm^-2")
print("EXAMPLE RESULTS")
print(f"U/kT = {U_bond / kT:.3f}, a = {np.exp(U_bond / (2 * kT)):.4e}")
print(f"threshold U at 300 K = {U_threshold:.5f} eV")
print(f"ratio of U to threshold = {U_bond / U_threshold:.2f}")
print(f"formal merging temperature = {T_merge:.0f} K")
print(f"lower peak, centre, upper peak = {low:.4f}, {centre:.4f}, {high:.4f} eV")
print(f"peak separation = {high - low:.4f} eV")
print(f"peak dn/dmu = {peak_height:.3f} per eV")
print(f"centre dn/dmu = {valley_height:.3e} per eV")
print(f"peak state density = {density * peak_height:.3e} cm^-2 eV^-1")
for label, mu in (("lower peak", low), ("centre", centre), ("upper peak", high)):
    p = populations(mu, e_level, U_bond, kT)
    print(f"D+, D0, D- at {label}: {p[0]:.3e}, {p[1]:.6f}, {p[2]:.3e}")
print("SMALL U AT 300 K (heights are kT dn/dmu)")
print("U/meV  U/kT  peaks  separation/meV  centre  peak")
for U in (-0.050, 0.0, 0.020, 0.040, 0.060, 0.100, 0.200):
    values = response(U / 2 + kT * y_grid, 0.0, U, kT)
    peaks = count_maxima(values)
    top = upper_peak(0.0, U, kT) if peaks == 2 else U / 2
    print(f"{1e3 * U:5.0f} {U / kT:6.3f} {peaks:3d} {2e3 * (top - U / 2):9.2f}"
          f" {kT * response(U / 2, 0.0, U, kT):9.4f}"
          f" {kT * response(top, 0.0, U, kT):8.4f}")
print("NEGLECTED EFFECTS")
print(f"disorder: spread of e = {sigma:.2f} eV")
print(f"threshold U with disorder = {U_disorder:.4f} eV")
print(f"peak dn/dmu with disorder = {broad_peak:.3f} per eV")
print(f"centre dn/dmu with disorder = {broad_valley:.3e} per eV")
print(f"peak state density with disorder = {density * broad_peak:.3e} cm^-2 eV^-1")
print(f"square-array defect spacing = {spacing * 1e9:.1f} nm")
print(f"permittivities Si, SiO2 = {eps_si}, {eps_ox}")
print(f"Coulomb energy of one pair at square-array spacing (random neighbours are often closer) = {coulomb * 1e3:.1f} meV")
print(f"mode quanta = {quantum_soft * 1e3:.0f}, {quantum_stiff * 1e3:.0f} meV")
print(f"vibrational shift of U, 3 modes = {vibration * 1e3:.2f} meV")
print(f"lower peak above valence edge = {low / kT:.1f} kT")
print(f"upper peak below conduction edge = {(gap - high) / kT:.1f} kT")
print(f"capture cross-section = {capture:.0e} cm^2, velocity = {velocity:.0e} cm/s")
print(f"band states = {band_states:.1e} cm^-3, depth = {depth:.2f} eV")
print(f"rough emission time, spin factor omitted = {emission_time * 1e6:.2f} us")
print("OK")
```

Running it gives:

```
REDUCED RESULTS
threshold U/kT, 1 neutral state(s): 2.7726
threshold U/kT, 2 neutral state(s): 1.3863
threshold U/kT, 4 neutral state(s): 0.0000
U/kT where valley is half of peak: 3.8422
kT dn/dmu at centre, at threshold: 0.3333
EXAMPLE INPUTS
T = 300 K, kT = 0.02585 eV
e = 0.27 eV, U = 0.55 eV, gap = 1.12 eV
defect density = 1.0e+12 cm^-2
EXAMPLE RESULTS
U/kT = 21.275, a = 4.1667e+04
threshold U at 300 K = 0.03584 eV
ratio of U to threshold = 15.35
formal merging temperature = 4604 K
lower peak, centre, upper peak = 0.2521, 0.5450, 0.8379 eV
peak separation = 0.5858 eV
peak dn/dmu = 9.670 per eV
centre dn/dmu = 9.283e-04 per eV
peak state density = 9.670e+12 cm^-2 eV^-1
D+, D0, D- at lower peak: 5.000e-01, 0.500000, 7.200e-11
D+, D0, D- at centre: 1.200e-05, 0.999976, 1.200e-05
D+, D0, D- at upper peak: 7.200e-11, 0.500000, 5.000e-01
SMALL U AT 300 K (heights are kT dn/dmu)
U/meV  U/kT  peaks  separation/meV  centre  peak
  -50 -1.934   1      0.00    0.7245   0.7245
    0  0.000   1      0.00    0.5000   0.5000
   20  0.774   1      0.00    0.4045   0.4045
   40  1.547   2     35.49    0.3157   0.3176
   60  2.321   2     82.45    0.2386   0.2772
  100  3.868   2    133.33    0.1263   0.2553
  200  7.736   2    235.79    0.0205   0.2501
NEGLECTED EFFECTS
disorder: spread of e = 0.08 eV
threshold U with disorder = 0.1460 eV
peak dn/dmu with disorder = 4.338 per eV
centre dn/dmu with disorder = 6.575e-02 per eV
peak state density with disorder = 4.338e+12 cm^-2 eV^-1
square-array defect spacing = 10.0 nm
permittivities Si, SiO2 = 11.7, 3.9
Coulomb energy of one pair at square-array spacing (random neighbours are often closer) = 18.5 meV
mode quanta = 30, 33 meV
vibrational shift of U, 3 modes = 8.28 meV
lower peak above valence edge = 9.8 kT
upper peak below conduction edge = 10.9 kT
capture cross-section = 1e-15 cm^2, velocity = 1e+07 cm/s
band states = 2.8e+19 cm^-3, depth = 0.30 eV
rough emission time, spin factor omitted = 0.39 us
OK
```
